Thermal enhancement and energy distribution of cold field emission: two derivations

Statement and conventions

I consider a flat metal surface in a uniform outward-pulling field of magnitude F. E is an electron's total energy and W its normal energy, which is the potential energy plus the kinetic energy of motion along the surface normal. Both are measured from the Fermi level. The transverse kinetic energy is ε = E − W ≥ 0. J is the magnitude of the emitted current density, e > 0 the elementary charge, m the electron mass, k Boltzmann's constant, and f(E) = 1/(1 + exp(E/kT)).

The shared premise on tunnelling is a transmission probability that grows exponentially with normal energy,

D(W) = D₀ exp(W/d), d > 0,

with D₀ and d independent of T. I want to show that, for p = kT/d with 0 < p < 1,

dJ/dE ∝ exp(E/d) / (1 + exp(E/kT)),
J(T)/J(0) = πp / sin(πp).

Route A: sum at fixed total energy, then a contour integral

The metal has a parabolic band. Counting both spins, the density of states in k-space is 2/(2π)³ per unit volume. An electron moving towards the surface with normal wavenumber k₁ has normal velocity v = ħk₁/m, so v dk₁ = dW/ħ. The transverse wavevectors with energy between ε and ε + dε fill a ring of area 2πm dε/ħ². The current density carried through the barrier is therefore

J = C ∫∫ f(W + ε) D(W) dW dε, C = em/(2π²ħ³).

I change variables from (W, ε) to (W, E). The Jacobian is 1, and ε ≥ 0 becomes W ≤ E. I take the band bottom to −∞, so that

dJ/dE = C f(E) ∫ D(W) dW, W from −∞ to E
      = C D₀ d exp(E/d) / (1 + exp(E/kT)).

This is the stated distribution. The transverse sum has contributed a factor d and left the exponent unchanged.

For the total current I set u = E/kT:

J(T) = C D₀ d kT Z(p), Z(p) = ∫ exp(pu)/(1 + exp(u)) du, u from −∞ to ∞.

To find Z, I integrate the same function around the rectangle with corners −R, R, R + 2πi and −R + 2πi, counterclockwise.

• On the right side the integrand is at most exp(pR)/(exp(R) − 1) in modulus, which tends to 0 as R → ∞ because p < 1.
• On the left side it is at most exp(−pR)/(1 − exp(−R)), which tends to 0 because p > 0.
• On the upper side the denominator is the same as on the real axis, while the numerator gains exp(2πip). Traversed leftwards, this side gives −exp(2πip) Z.
• The enclosed pole is at u = iπ. The derivative of the denominator there is −1, so the residue is −exp(iπp).

The residue theorem gives

[1 − exp(2πip)] Z = −2πi exp(iπp).

Dividing by exp(iπp) turns the bracket into −2i sin(πp), hence

Z(p) = π / sin(πp).

At T = 0 the occupation is a step, and the integral of exp(E/d) over E < 0 is d. Thus J(0) = C D₀ d², and

J(T)/J(0) = (kT/d) Z(p) = πp / sin(πp).

Route B: a cold emitter with a movable filling level

Here I start at zero temperature and let the states be filled up to an energy μ, while the barrier stays fixed relative to the energy zero. Call the resulting current density J₀(μ), so that J₀(0) = J(0).

At normal energy W < μ, the occupied transverse wavevectors form a disc of squared radius 2m(μ − W)/ħ². Its area, multiplied by the spin-counted density 2/(2π)³, the charge e and the normal flux factor dW/ħ, gives a supply C(μ − W) dW with C = em/(2π²ħ³). With y = μ − W,

J₀(μ) = C D₀ exp(μ/d) ∫ y exp(−y/d) dy, y from 0 to ∞
      = C D₀ d² exp(μ/d) = J(0) exp(μ/d).

The spectrum follows by differentiation. Raising μ by dμ adds the fully occupied states with total energy between μ and μ + dμ. The derivative of J₀ at μ = E is therefore the current per unit energy from full states at E. With independent electrons, occupation f(E) scales this contribution:

dJ/dE = f(E) J₀′(E) = [J(0)/d] exp(E/d) / (1 + exp(E/kT)).

For the total current I write the Fermi function as a mixture of steps. Let

g(μ) = −f′(μ) = exp(μ/kT) / {kT [1 + exp(μ/kT)]²}.

Since f vanishes at +∞, f(E) is the integral of g(μ) from μ = E to ∞. In other words, f is an average over cold distributions with filling levels μ, weighted by g. The weight is positive and has total 1. Current is linear in occupation, so

J(T) = ∫ g(μ) J₀(μ) dμ, or J(T)/J(0) = ∫ g(μ) exp(μ/d) dμ, μ from −∞ to ∞.

Now I substitute v = 1/(1 + exp(−μ/kT)). Then dv = g(μ) dμ and exp(μ/kT) = v/(1 − v), while v runs from 0 to 1:

J(T)/J(0) = ∫ vᵖ (1 − v)⁻ᵖ dv = B(1 + p, 1 − p) = Γ(1 + p) Γ(1 − p).

Here B is Euler's beta function, and Γ(2) = 1 has been used. The integral converges at v = 1 because p < 1. Finally, Γ(1 + p) = p Γ(p), and Euler's reflection formula Γ(p) Γ(1 − p) = π/sin(πp) gives

J(T)/J(0) = πp / sin(πp).

This route reads the enhancement as an average of exp(μ/d) over thermally spread filling levels. The weight g is even, so the average equals that of cosh(μ/d), which exceeds 1 for T > 0. The leading correction is

J(T)/J(0) = 1 + π²p²/6 + higher powers of p.

Moments and peak of the distribution

Differentiating Z(p) with respect to p brings down powers of u. The first two derivatives of ln Z therefore give the mean and variance of E/kT:

mean energy = −πkT cot(πp),
standard deviation = πkT / sin(πp) = d · J(T)/J(0).

The standard deviation grows with temperature by the same factor as the current. As T → 0 the mean tends to −d and the standard deviation to d.

Setting the derivative of the logarithm of the distribution to zero gives 1/d = [1 − f(E)]/kT, so the peak is at

E_peak = kT ln[p/(1 − p)].

It lies below the Fermi level when p < 1/2.

Numbers for a model metal tip

I take T = 300 K and F = 4 V/nm at the apex, with an assumed work function φ = 4.4 eV. The results belong to this model tip. For the barrier I use the classical image potential and the WKB form D = exp(−G), expanding G to first order about W = 0. With x the distance from the surface,

G(W) = (2√(2m)/ħ) ∫ √[φ − W − eFx − e²/(16πε₀x)] dx

between the zeros of the bracket. The integrand vanishes at both limits, so moving them contributes nothing to the first derivative:

1/d = −G′(0) = (√(2m)/ħ) ∫ dx / √[φ − eFx − e²/(16πε₀x)].

The substitution x = (φ/2eF)(1 + r cos θ), with r = √[1 − e³F/(4πε₀φ²)], removes the endpoint singularities:

d = ħeF / [√(mφ) S], S = ∫ √(1 + r cos θ) dθ, θ from 0 to π.

For the model tip r = 0.838 and S = 2.97. The remaining values are:

decay energy d: 177 meV
thermal energy kT: 25.9 meV
ratio p: 0.146
enhancement J(T)/J(0): 1.036
current increase over T = 0: 3.58 %
peak energy: −45.7 meV
mean energy: −165 meV
standard deviation: 184 meV

Here p < 1/2, so the peak is below the Fermi level.

What each route assumes

Both routes take independent electrons in a parabolic band, with the band bottom moved to −∞, Fermi–Dirac occupation at one temperature, and D(W) = D₀ exp(W/d) at every normal energy that contributes. They hold φ, F and the Fermi level fixed as T changes, and require 0 < p < 1 for T > 0. The WKB image barrier supplies d for the numerical example; neither derivation uses it.

Route A applies the transverse count directly to the warm metal. Its spectral step holds for any occupation that depends on total energy alone. The Fermi–Dirac form enters the contour argument through the periodicity of exp(u) and the pole at iπ.

Route B applies the transverse count to a cold metal and needs the barrier to stay fixed while μ moves. It also needs current to be linear in occupation, so that cold currents can be averaged. Once J₀(μ) = J(0) exp(μ/d) is given, its thermal step needs no further information about the band. The enhancement then follows from the beta integral and the reflection formula, without a contour integral.